# Finite-field settings and the Landau test for a first-order ferroelectric transition: a program that tests the result

```python
# RESULT UNDER TEST: isotherms of F = a P^2/2 + b P^4/4 + c P^6/6 - E P,
# a = alpha (T - T0), c > 0, obey E/P = a + b P^2 + c P^4. A weighted fit of
# E/P against P^2 returns a, b, c; b < 0 marks a first-order transition at
# Tc = T0 + 3 b^2/(16 alpha c), with polarization jump sqrt(-3b/(4c)).
# Symbols: E field (MV/cm), P polarization (uC/cm2), T temperature (K).
# Energy density unit: 1 MV/cm * 1 uC/cm2 = 1e6 J/m3.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm

rng = np.random.default_rng(12)
ALPHA, T_ZERO, B, C = 1.0e-3, 50.0, -2.6e-3, 9.0e-6
SIG_E, SIG_P = 0.01, 0.03
temps = np.array([250.0, 300.0, 350.0, 400.0, 450.0])
fields = np.arange(2, 61) * 0.05
EPS0 = const.epsilon_0 * 1e8 / 1e-2       # uC/cm2 per MV/cm


def energy(P, a, b=B, c=C):
    return a * P**2 / 2 + b * P**4 / 4 + c * P**6 / 6


def field_of(P, a, b=B, c=C):
    return a * P + b * P**3 + c * P**5


def equilibrium(E, a, b=B, c=C):
    """Global minimum of the free energy at field E > 0."""
    r = np.roots([c, 0, b, 0, a, -E])
    r = r[np.abs(r.imag) < 1e-7].real
    r = r[r > 0]
    return r[np.argmin(energy(r, a, b, c) - E * r)]


def isotherms(b):
    return np.array([[equilibrium(E, ALPHA * (T - T_ZERO), b)
                      for E in fields] for T in temps])


def fit(A, mult, E, P, weighted=True):
    """Fit E/P = A theta; (A*mult) theta is the slope dE/dP."""
    row = P / SIG_E if weighted else np.ones_like(P)
    for _ in range(12 if weighted else 1):
        M = A * row[:, None]
        scale = np.linalg.norm(M, axis=0)
        theta = np.linalg.lstsq(M / scale, row * E / P, rcond=None)[0] / scale
        if weighted:
            row = P / np.hypot(SIG_E, SIG_P * ((A * mult) @ theta))
    M = A * row[:, None]
    scale = np.linalg.norm(M, axis=0)
    Ms = M / scale
    cov = np.linalg.inv(Ms.T @ Ms) / np.outer(scale, scale)
    chi2 = np.sum((row * (E / P - A @ theta))**2)
    return theta, cov, chi2


def fit_one(E, P):
    return fit(np.column_stack([P**0, P**2, P**4]),
               np.array([1, 3, 5]), E, P)


all_T = np.repeat(temps, len(fields))
all_E = np.tile(fields, len(temps))


def fit_joint(E, P, weighted=True):
    return fit(np.column_stack([all_T, P**0, P**2, P**4]),
               np.array([1, 1, 3, 5]), E, P, weighted)


def derived(theta):
    """T0, Tc and polarization jump from (alpha, -alpha T0, b, c)."""
    al, a0, b, c = theta
    return np.array([-a0 / al, -a0 / al + 3 * b**2 / (16 * al * c),
                     np.sqrt(-3 * b / (4 * c))])


def noisy(P):
    return (all_E + SIG_E * rng.standard_normal(P.size),
            P + SIG_P * rng.standard_normal(P.size))


# --- synthetic equilibrium data, checked by brute minimization
P_table = isotherms(B)
P_true = P_table.ravel()
P_grid = np.linspace(0, 25, 250001)
for i, j in [(0, 5), (1, 30), (3, 40)]:
    G = energy(P_grid, ALPHA * (temps[i] - T_ZERO)) - fields[j] * P_grid
    assert abs(P_grid[np.argmin(G)] - P_table[i, j]) < 2e-4

# --- transition located by direct minimization at zero field
def polar_minimum(T):
    return minimize_scalar(energy, bounds=(12, 25), method="bounded",
                           args=(ALPHA * (T - T_ZERO),),
                           options={"xatol": 1e-9})


Tc = brentq(lambda T: polar_minimum(T).fun, 100, 230)
Pc = polar_minimum(Tc).x
true_theta = np.array([ALPHA, -ALPHA * T_ZERO, B, C])
formula = derived(true_theta)
assert abs(Tc - formula[1]) < 1e-3 and abs(Pc - formula[2]) < 1e-3
x_grid = np.linspace(0, 400, 400001)
T_meta = T_ZERO - np.min(B * x_grid + C * x_grid**2) / ALPHA
T_end = T_ZERO - np.min(3 * B * x_grid + 5 * C * x_grid**2) / ALPHA
assert abs(T_meta - T_ZERO - B**2 / (4 * ALPHA * C)) < 1e-3
assert abs(T_end - T_ZERO - 9 * B**2 / (20 * ALPHA * C)) < 1e-3
inside = np.linspace(0, Pc, 100001)
barrier = np.max(energy(inside, ALPHA * (Tc - T_ZERO)))
assert abs(barrier / (abs(B)**3 / (96 * C**2)) - 1) < 1e-5
latent = Tc * (polar_minimum(Tc + 0.5).fun - polar_minimum(Tc - 0.5).fun)
assert abs(latent / (Tc * ALPHA * Pc**2 / 2) - 1) < 1e-3


# --- order of transition and limit of the criterion (reduced units)
def jump(b, c, d):
    p = np.linspace(0, 2, 2001)
    for a in np.arange(0.5, -0.02, -0.001):
        f = energy(p, a, b, c) + d * p**8 / 8
        k = np.argmin(f)
        if k > 0:
            return p[k]
    return 0.0


jump_neg, jump_pos, jump_eight = jump(-1, 1, 0), jump(1, 1, 0), jump(.1, -1, 1)
assert jump_neg > 0.3 and jump_pos < 0.05 and jump_eight > 0.3
assert jump(-1, -1, 1) > 0.3

# --- one synthetic experiment
E_obs, P_obs = noisy(P_true)
theta, cov, chi2 = fit_joint(E_obs, P_obs)
err = np.sqrt(np.diag(cov))
assert np.all(np.abs(theta - true_theta) < 4.5 * err)
chi_red = chi2 / (P_true.size - 4)
assert 0.7 < chi_red < 1.35
grad = np.zeros((3, 4))
for k in range(4):
    step = np.zeros(4)
    step[k] = 1e-4 * theta[k]
    grad[:, k] = (derived(theta + step) - derived(theta - step)) / (2 * step[k])
found = derived(theta)
found_err = np.sqrt(np.diag(grad @ cov @ grad.T))
assert np.all(np.abs(found - np.array([T_ZERO, Tc, Pc])) < 4.5 * found_err)
single = []
for i in range(len(temps)):
    part = slice(i * len(fields), (i + 1) * len(fields))
    th, cv, _ = fit_one(E_obs[part], P_obs[part])
    single.append((th, np.sqrt(np.diag(cv))))
    assert th[1] < -5 * np.sqrt(cv[1, 1])

# --- repeated experiments: bias, predicted errors, value of the weights
runs, plain, Tc_runs = [], [], []
for _ in range(300):
    e, p = noisy(P_true)
    t = fit_joint(e, p)[0]
    runs.append(t)
    Tc_runs.append(derived(t)[1])
    plain.append(fit_joint(e, p, False)[0][2])
runs = np.array(runs)
bias = (runs.mean(axis=0) - true_theta) / err
spread = runs.std(axis=0, ddof=1) / err
gain = np.std(plain, ddof=1) / runs[:, 2].std(ddof=1)
Tc_ratio = np.std(Tc_runs, ddof=1) / found_err[1]
assert np.all(np.abs(bias) < 0.5)
assert np.all((spread > 0.8) & (spread < 1.25)) and 0.8 < Tc_ratio < 1.25
assert gain > 1.5

# --- control material with positive b, and two ways to be misled
b_control = 1.0e-3
control, control_cov, _ = fit_joint(*noisy(isotherms(b_control).ravel()))
assert control[2] > 4 * np.sqrt(control_cov[2, 2])
a_use = ALPHA * (300 - T_ZERO)
high = P_table[1] > 10
line_high = np.polyfit(P_table[1][high]**2,
                       fields[high] / P_table[1][high], 1)[0]
assert line_high > 0
P_low = np.arange(1, 11) * 0.5
offset = 0.05
E_plus = field_of(P_low, a_use, b_control) + offset
E_minus = field_of(-P_low, a_use, b_control) + offset
slope_offset = np.polyfit(P_low**2, E_plus / P_low, 1)[0]
slope_odd = np.polyfit(P_low**2, (E_plus - E_minus) / (2 * P_low), 1)[0]
assert slope_offset < 0 < slope_odd

# --- atomic units and permittivity
E_au = const.physical_constants["atomic unit of electric field"][0]
a0 = const.physical_constants["Bohr radius"][0]
P_au = const.e / a0**2
a_atomic = a_use * 1e10 * P_au / E_au
b_atomic = theta[2] * 1e14 * P_au**3 / E_au
c_atomic = theta[3] * 1e18 * P_au**5 / E_au
eps_r = 1 + equilibrium(1e-4, a_use) / 1e-4 / EPS0
assert abs(eps_r / (1 + 4 * np.pi / a_atomic) - 1) < 1e-5

# --- charge density D in place of P, with a series interface layer
layer_fraction, layer_eps = 0.05, 20.0


def apparent(T, f):
    p = np.linspace(0.05, 1.5, 40)
    e = field_of(p, ALPHA * (T - T_ZERO))
    D = p + EPS0 * e
    applied = (1 - f) * e + f * D / (EPS0 * layer_eps)
    q = np.polyfit(D**2, applied / D, 3)
    return q[-1], q[-2]


b_D = apparent(300, 0)[1]
a_layer, b_layer = apparent(300, layer_fraction)
k_D = 1 + EPS0 * a_use
assert abs(b_D / (B / k_D**4) - 1) < 1e-3
assert abs(b_layer / ((1 - layer_fraction) * B / k_D**4) - 1) < 1e-3
a_layer_formula = ((1 - layer_fraction) * a_use / k_D
                   + layer_fraction / (EPS0 * layer_eps))
assert abs(a_layer / a_layer_formula - 1) < 1e-4
T0_layer = brentq(lambda T: apparent(T, layer_fraction)[0], -50, 100)

# --- adiabatic measurement: C_heat dT = alpha T P dP
C_heat = 2.7                              # MJ/(m3 K), rough
warm = solve_ivp(lambda p, T: ALPHA * p * T / C_heat, (0, 1), [300.0],
                 rtol=1e-11, atol=1e-11).y[0, -1]
b_adiabatic = ALPHA * (warm - 300)
assert abs(b_adiabatic / (ALPHA**2 * 300 / (2 * C_heat)) - 1) < 1e-3

# --- in-plane clamping: G at stress s, then the stress that gives no strain
s, Q, p, comp = sp.symbols("s Q p comp", positive=True)
G_el = -comp * s**2 - 2 * Q * s * p**2
s_clamp = sp.solve(sp.diff(G_el, s), sp.Symbol("s", positive=True))
stress = sp.Symbol("stress", real=True)
G_el = -comp * stress**2 - 2 * Q * stress * p**2
s_clamp = sp.solve(sp.diff(G_el, stress), stress)[0]
assert sp.simplify(G_el.subs(stress, s_clamp) - Q**2 * p**4 / comp) == 0
strain, modulus_GPa = 0.005, 280.0        # rough
b_clamp = 4 * (strain / Pc**2)**2 * modulus_GPa * 1e3

# --- grains with different T0 (Gaussian spread)
T0_spread = 30.0
shifts = T0_spread * norm.ppf((np.arange(41) + 0.5) / 41)
P_mix = np.array([np.mean([equilibrium(E, a_use - ALPHA * d) for d in shifts])
                  for E in fields])
b_mix = fit_one(fields, P_mix)[0][1]
assert b_mix < 0

# --- tunnelling at the largest field: closed form against WKB integral
phi, mass, t_hold = 2.0, 0.2, 1e-4        # eV, electron masses, s; rough
F_max = fields[-1] * 1e8
root = np.sqrt(2 * mass * const.m_e)


def transmission(depth):                  # depth of barrier top, J
    shape = quad(lambda u: np.sqrt(1 - u), 0, 1)[0]
    return np.exp(-2 * root * depth**1.5 * shape / (const.hbar * const.e * F_max))


phi_J = phi * const.e
J_wkb = (const.e * const.m_e / (2 * np.pi**2 * const.hbar**3) * const.e**2
         * quad(lambda w: w * transmission(phi_J + w * const.e), 0, 1.0,
                epsabs=0, epsrel=1e-8)[0])
J_closed = (const.e**3 * F_max**2 / (16 * np.pi**2 * const.hbar * mass * phi_J)
            * np.exp(-4 * root * phi_J**1.5 / (3 * const.hbar * const.e * F_max)))
assert abs(J_closed / J_wkb - 1) < 0.08   # closed form linearizes exponent
leak = J_wkb * t_hold * 100

barrier_eV = barrier * 1e6 * 1e-27 / const.e
thermal_volume = const.k * Tc / const.e / barrier_eV

print("INPUT alpha, T0:", ALPHA, "MV/cm/(uC/cm2)/K,", T_ZERO, "K")
print(f"INPUT b {B:.2e} MV/cm/(uC/cm2)^3, c {C:.2e} MV/cm/(uC/cm2)^5")
print(f"noise: field {SIG_E} MV/cm, polarization {SIG_P} uC/cm2")
print(f"fields {fields[0]:.2f} to {fields[-1]:.2f} MV/cm,"
      f" {len(fields)} per isotherm")
print("300 K noise-free: E (MV/cm), P (uC/cm2), P^2, E/P")
for j in (0, 8, 14, 18, 38, 58):
    q = P_table[1, j]
    print(f"  {fields[j]:.2f}  {q:.3f}  {q*q:.2f}  {fields[j]/q:.4f}")
print("single fits: T (K), a, b*1e3, error of b*1e3, c*1e6 (MV/cm, uC/cm2)")
for T, (th, er) in zip(temps, single):
    print(f"  {T:.0f}  {th[0]:.4f}  {th[1]*1e3:.3f}"
          f"  {er[1]*1e3:.3f}  {th[2]*1e6:.2f}")
print(f"joint alpha*1e3 {theta[0]*1e3:.4f} +- {err[0]*1e3:.4f}"
      " MV/cm/(uC/cm2)/K")
print(f"joint b*1e3 {theta[2]*1e3:.4f} +- {err[2]*1e3:.4f} MV/cm/(uC/cm2)^3")
print(f"joint c*1e6 {theta[3]*1e6:.4f} +- {err[3]*1e6:.4f} MV/cm/(uC/cm2)^5")
print(f"joint reduced chi-squared {chi_red:.3f}")
print(f"fit T0 {found[0]:.2f} +- {found_err[0]:.2f} K")
print(f"fit Tc {found[1]:.2f} +- {found_err[1]:.2f} K; minimization {Tc:.2f} K")
print(f"fit jump {found[2]:.3f} +- {found_err[2]:.3f};"
      f" minimization {Pc:.3f} uC/cm2")
print(f"true polar-state limit {T_meta:.1f} K, end of jumps {T_end:.1f} K")
print(f"atomic units: true a(300 K) {a_atomic:.4f},"
      f" fit b {b_atomic:.4g}, fit c {c_atomic:.4g}")
print(f"relative permittivity at 300 K {eps_r:.1f}")
print(f"300 repeats: largest bias {np.max(np.abs(bias)):.2f} standard errors")
print(f"scatter/predicted: b {spread[2]:.2f}, Tc {Tc_ratio:.2f}")
print(f"unweighted/weighted scatter of b {gain:.2f}")
print(f"control: input b*1e3 {b_control*1e3:.2f}, fit {control[2]*1e3:.3f}"
      " MV/cm/(uC/cm2)^3")
print(f"high-branch line slope*1e3 {line_high*1e3:.3f} MV/cm/(uC/cm2)^3")
print(f"control, offset {offset} MV/cm: slope*1e3 {slope_offset*1e3:.3f},"
      f" both polarities {slope_odd*1e3:.3f}")
print(f"reduced jumps: b<0 {jump_neg:.3f}, b>0 {jump_pos:.3f},"
      f" b>0 with P^8 {jump_eight:.3f}")
print(f"barrier at Tc {barrier_eV:.4f} eV/nm3; latent heat {latent:.2f} MJ/m3")
print(f"volume with barrier kTc {thermal_volume:.2f} nm3")
print(f"D used for P: b changes by {100*(b_D/B-1):.1f} %")
print(f"layer: fraction {layer_fraction}, permittivity {layer_eps:.0f} (rough);"
      f" apparent T0 {T0_layer:.1f} K")
print(f"adiabatic: heat capacity {C_heat} MJ/m3/K (rough),"
      f" b shift {100*b_adiabatic/abs(B):.1f} % of |b|")
print(f"clamping: strain {100*strain:.1f} %, modulus {modulus_GPa:.0f} GPa"
      f" (rough), b shift {100*b_clamp/abs(B):.0f} % of |b|")
print(f"T0 spread {T0_spread:.0f} K: fitted b*1e3 {b_mix*1e3:.3f}"
      " MV/cm/(uC/cm2)^3")
print(f"tunnel barrier {phi} eV, mass {mass} m_e, hold {t_hold*1e6:.0f} us"
      f" (rough): charge {leak:.1e} uC/cm2")
breakdown = 4.0                           # MV/cm, rough
print(f"largest field/breakdown ({breakdown:.0f} MV/cm, rough)"
      f" {fields[-1]/breakdown:.2f}")
print("PASS")
```

Running it gives:

```
INPUT alpha, T0: 0.001 MV/cm/(uC/cm2)/K, 50.0 K
INPUT b -2.60e-03 MV/cm/(uC/cm2)^3, c 9.00e-06 MV/cm/(uC/cm2)^5
noise: field 0.01 MV/cm, polarization 0.03 uC/cm2
fields 0.10 to 3.00 MV/cm, 59 per isotherm
300 K noise-free: E (MV/cm), P (uC/cm2), P^2, E/P
  0.10  0.401  0.16  0.2496
  0.50  2.094  4.39  0.2388
  0.80  3.703  13.71  0.2160
  1.00  13.457  181.09  0.0743
  2.00  15.233  232.05  0.1313
  3.00  16.171  261.49  0.1855
single fits: T (K), a, b*1e3, error of b*1e3, c*1e6 (MV/cm, uC/cm2)
  250  0.1993  -2.607  0.025  9.04
  300  0.2500  -2.602  0.016  9.01
  350  0.2999  -2.604  0.015  9.03
  400  0.3494  -2.587  0.016  8.95
  450  0.3994  -2.584  0.021  8.94
joint alpha*1e3 1.0033 +- 0.0022 MV/cm/(uC/cm2)/K
joint b*1e3 -2.5995 +- 0.0063 MV/cm/(uC/cm2)^3
joint c*1e6 9.0081 +- 0.0243 MV/cm/(uC/cm2)^5
joint reduced chi-squared 0.950
fit T0 51.32 +- 0.86 K
fit Tc 191.50 +- 0.48 K; minimization 190.83 K
fit jump 14.711 +- 0.006; minimization 14.720 uC/cm2
true polar-state limit 237.8 K, end of jumps 388.0 K
atomic units: true a(300 K) 0.2782, fit b -9.468e+04, fit c 1.074e+10
relative permittivity at 300 K 46.2
300 repeats: largest bias 0.29 standard errors
scatter/predicted: b 1.00, Tc 1.03
unweighted/weighted scatter of b 4.28
control: input b*1e3 1.00, fit 1.053 MV/cm/(uC/cm2)^3
high-branch line slope*1e3 1.364 MV/cm/(uC/cm2)^3
control, offset 0.05 MV/cm: slope*1e3 -0.984, both polarities 1.215
reduced jumps: b<0 0.867, b>0 0.032, b>0 with P^8 0.898
barrier at Tc 0.0141 eV/nm3; latent heat 20.67 MJ/m3
volume with barrier kTc 1.17 nm3
D used for P: b changes by -8.4 %
layer: fraction 0.05, permittivity 20 (rough); apparent T0 20.4 K
adiabatic: heat capacity 2.7 MJ/m3/K (rough), b shift 2.1 % of |b|
clamping: strain 0.5 %, modulus 280 GPa (rough), b shift 23 % of |b|
T0 spread 30 K: fitted b*1e3 -1.473 MV/cm/(uC/cm2)^3
tunnel barrier 2.0 eV, mass 0.2 m_e, hold 100 us (rough): charge 1.0e-03 uC/cm2
largest field/breakdown (4 MV/cm, rough) 0.75
PASS
```
